**Proton friction at rs = 2 with a Friedel-adjusted Yukawa potential**

The program computes the low-speed drag $Qv$ on a proton from $Q=nk_F\sigma_{tr}(k_F)$, where $n$ is the electron density, $k_F$ the Fermi wave number and $\sigma_{tr}$ the transport cross section. It adjusts the screening length $\lambda$ until the phase shifts $\delta_l$ account for one screening electron. It asserts that the Numerov phases for $l=0,1,2$ agree with a separate first-order phase equation, and that a high partial wave agrees with the Born approximation. Further assertions compare the s-wave phase derivative with wave-function quadrature, the weak-charge phase sum with linear response, and $\sigma_{tr}$ with its angular integral. The linear drag is compared with a full Fermi-sphere integral at low speed, and Levinson's theorem is tested on both sides of the binding threshold. The output gives $\lambda=0.797$ bohr and $Q=0.2025$ atomic units, or 20.8 eV/nm for a 1 keV proton. Refitting $\lambda$ at each cutoff shows that s and p waves alone overestimate $Q$ by 19%. A different potential shape with the same Friedel sum raises $Q$ by 18%, so the shape of the potential matters far more than the remaining partial-wave error.

## Numerical verification

```python
"""Friction on a slow proton in an electron gas with rs = 2.

Result under test: drag = Q*v, Q = n*kF*sigma_tr(kF), with
sigma_tr = (4 pi/k^2) sum (l+1) sin^2(delta_l - delta_(l+1)).
The potential is -exp(-r/length)/r. Its length is set by the Friedel
sum (2/pi) sum (2l+1) delta_l(kF) = 1.
Symbols: n density, kF Fermi wave number, delta_l phase shifts,
v ion speed. Atomic units are used unless a unit is named.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import (spherical_jn, spherical_yn, eval_legendre,
                           factorial2)

pi = np.pi
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
TIME_PS = const.physical_constants["atomic unit of time"][0] * 1e12
PROTON_MASS = const.physical_constants["proton-electron mass ratio"][0]
PROTON_U = const.physical_constants["proton mass in u"][0]


def yukawa(length, charge=1.0):
    return lambda r: -charge * np.exp(-r / length) / r


def hydrogen_cloud(length):
    # proton plus one electron in an exponential cloud; the volume
    # integral of the potential equals that of yukawa(length)
    decay = np.sqrt(2.0) / length
    return lambda r: -(1 / r + decay / 2) * np.exp(-decay * r)


def radial_phases(k, potential, l_max=12, step=0.005, charge=1.0):
    """Numerov integration on a logarithmic grid; rows are k, columns l."""
    k = np.atleast_1d(k).astype(float)[:, None]
    l = np.arange(l_max + 1)
    r = np.exp(np.arange(np.log(1e-3), np.log(16.0), step))
    v = potential(r)
    g = ((l + 0.5)**2 + (2 * r**2 * v)[:, None, None]
         - (r**2)[:, None, None] * k**2)
    a = 1 - step**2 * g / 12
    b = 12 - 10 * a
    c1 = -charge / (l + 1)
    finite_part = v[0] + charge / r[0]
    c2 = (-2 * charge * c1 + 2 * finite_part - k**2) / (4 * l + 6)

    def series(s):
        return s**(l + 0.5) * (1 + c1 * s + c2 * s**2)

    previous, current = series(r[0]), series(r[1])
    last = len(r) - 1
    inner = last - int(round(0.12 / step))
    y_inner = None
    for i in range(1, last):
        following = (b[i] * current - a[i - 1] * previous) / a[i + 1]
        previous, current = current, following
        if i + 1 == inner:
            y_inner = current
    u1, u2 = np.sqrt(r[inner]) * y_inner, np.sqrt(r[last]) * current
    x1, x2 = k * r[inner], k * r[last]
    j1, j2 = x1 * spherical_jn(l, x1), x2 * spherical_jn(l, x2)
    n1, n2 = x1 * spherical_yn(l, x1), x2 * spherical_yn(l, x2)
    delta = np.arctan((u2 * j1 - u1 * j2) / (u2 * n1 - u1 * n2))
    # attractive potential: choose the branch just below 0 to just below pi
    return (delta + 0.1) % pi - 0.1


def absolute_phase(k, l, length):
    """Continuous phase from the first-order phase equation."""
    v = yukawa(length)
    r0 = 3e-3
    start = (2 / k * (k * r0)**(2 * l + 2)
             / ((2 * l + 2) * factorial2(2 * l + 1)**2))

    def slope(r, d):
        x = k * r
        wave = x * (np.cos(d) * spherical_jn(l, x)
                    - np.sin(d) * spherical_yn(l, x))
        return -2 * v(r) / k * wave**2

    sol = solve_ivp(slope, (r0, 40.0), [start], method="DOP853",
                    rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y[0, -1]


def screening_count(delta):
    l = np.arange(delta.shape[-1])
    return 2 / pi * np.sum((2 * l + 1) * delta, axis=-1)


def transport_section(k, delta):
    padded = np.concatenate([delta, np.zeros(delta.shape[:-1] + (1,))], -1)
    weights = np.arange(1, delta.shape[-1] + 1)
    jumps = padded[..., :-1] - padded[..., 1:]
    return 4 * pi / k**2 * np.sum(weights * np.sin(jumps)**2, axis=-1)


def solve_model(rs, make_potential=yukawa, l_max=12):
    density = 3 / (4 * pi * rs**3)
    k = (3 * pi**2 * density)**(1 / 3)

    def excess(length):
        d = radial_phases(k, make_potential(length), l_max)[0]
        return screening_count(d) - 1

    length = brentq(excess, 0.3, 1.3, xtol=1e-10)
    delta = radial_phases(k, make_potential(length), l_max)[0]
    return length, delta, density * k * transport_section(k, delta)


rs = 2.0
density = 3 / (4 * pi * rs**3)
kF = (3 * pi**2 * density)**(1 / 3)
length, delta, friction = solve_model(rs)
sigma = transport_section(kF, delta)

# Phases: second-order radial equation against first-order phase equation
direct = np.array([absolute_phase(kF, l, length) for l in range(3)])
phase_error = np.max(np.abs(direct - delta[:3]))
assert phase_error < 3e-6

# High partial waves against the first Born approximation
nodes, weights = np.polynomial.legendre.leggauss(80)
X = 1 + 1 / (2 * kF**2 * length**2)
born = np.array([0.5 * np.sum(weights * eval_legendre(l, nodes)
                              / (X - nodes)) / kF for l in range(13)])
assert abs(delta[5] / born[5] - 1) < 0.05
decay = 1 / (X + np.sqrt(X**2 - 1))
assert 0.85 < delta[7] / delta[6] / decay < 1.0
rebuilt_count = screening_count(np.concatenate([direct, born[3:]]))
assert abs(rebuilt_count - 1) < 5e-3

# Wave-function content against the wave-number derivative of the phase
v_model = yukawa(length)
r_start, r_end = 1e-5, 16.0
wave = solve_ivp(
    lambda r, y: [y[1], (2 * v_model(r) - kF**2) * y[0], y[0]**2],
    (r_start, r_end), [r_start * (1 - r_start), 1 - 2 * r_start, 0.0],
    method="DOP853", rtol=1e-10, atol=1e-13)
assert wave.success
u, du, content = wave.y[:, -1]
amplitude2 = u**2 + (du / kF)**2
sin_twice = 2 * u * du / kF / amplitude2
slope_from_wave = 2 * content / amplitude2 - r_end + sin_twice / (2 * kF)
dk = 0.005
pair = radial_phases([kF - dk, kF + dk], v_model)[:, 0]
slope_from_phase = (pair[1] - pair[0]) / (2 * dk)
assert abs(slope_from_wave - slope_from_phase) < 1e-3

# Weak charge: phase sum against the static response of the free gas
length_tf = np.sqrt(pi / (4 * kF))
weak = 1e-3
weak_delta = radial_phases(kF, yukawa(length_tf, weak), charge=weak)[0]
response_count = (4 * pi * weak * length_tf**2) * (kF / pi**2)
assert abs(screening_count(weak_delta) / response_count - 1) < 3e-3
delta_tf = radial_phases(kF, yukawa(length_tf))[0]
count_tf = screening_count(delta_tf)
friction_tf = density * kF * transport_section(kF, delta_tf)


# Bound-state threshold from zero energy, and Levinson's theorem
def zero_energy_slope(s):
    v = yukawa(s)
    sol = solve_ivp(lambda r, y: [y[1], 2 * v(r) * y[0]], (1e-5, 40.0),
                    [1e-5 * (1 - 1e-5), 1 - 2e-5], method="DOP853",
                    rtol=1e-9, atol=1e-12)
    return sol.y[1, -1]


critical = brentq(zero_energy_slope, 0.6, 1.1, xtol=1e-8)
assert round(absolute_phase(0.01, 0, 0.8 * critical) / pi) == 0
assert round(absolute_phase(0.01, 0, 1.25 * critical) / pi) == 1

# Transport cross section from its angular definition
amplitude = sum((2 * l + 1) * np.exp(1j * d) * np.sin(d)
                * eval_legendre(l, nodes) for l, d in enumerate(delta)) / kF
sigma_angle = 2 * pi * np.sum(weights * (1 - nodes) * abs(amplitude)**2)
assert abs(sigma_angle / sigma - 1) < 1e-9

# Drag from the whole Fermi sphere, without linearizing in speed
k_grid = np.linspace(0.03, kF + 0.25, 45)
k2_sigma = k_grid**2 * transport_section(
    k_grid, radial_phases(k_grid, v_model))
k2_sigma_fit = CubicSpline(np.r_[0, k_grid], np.r_[0, k2_sigma])


def sphere_drag(speed):
    p = (kF * (nodes + 1) / 2)[:, None]
    wp = (kF * weights / 2)[:, None]
    kz = p * nodes - speed
    k = np.sqrt(p**2 + speed**2 - 2 * p * speed * nodes)
    total = np.sum(wp * weights * p**2 * kz / k * k2_sigma_fit(k))
    return -total / (2 * pi**2)


slow_ratio = sphere_drag(0.03) / (0.03 * friction)
assert abs(slow_ratio - 1) < 0.01

# Partial-wave cutoff: repeat the length search at every cutoff
cutoffs = [1, 2, 3, 4, 6, 8]
cutoff_runs = [solve_model(rs, l_max=c) for c in cutoffs]
assert abs(cutoff_runs[-1][2] / friction - 1) < 2e-4

# Example and sizes of neglected effects
energy_ev = 1000.0
energy = energy_ev / HARTREE_EV
speed = np.sqrt(2 * energy / PROTON_MASS)
to_ev_nm = HARTREE_EV / BOHR_NM
stopping = friction * speed * to_ev_nm
finite_ratio = sphere_drag(speed) / (friction * speed)
cloud_length, cloud_delta, cloud_friction = solve_model(rs, hydrogen_cloud)
rs_al = 2.07
friction_al = solve_model(rs_al)[2]
temperature = 300.0
thermal = const.k * temperature / const.e / (kF**2 / 2 * HARTREE_EV)
max_transfer = 2 * speed * (speed + kF) * HARTREE_EV

# Nuclear stopping from classical scattering; aluminium mass in u
target_mass, target_charge, valence = 26.98, 13, 3
energy_cm = energy * target_mass / (target_mass + PROTON_U)
screen = 0.8854 / (1 + target_charge**0.23)


def universal_potential(r):
    x = r / screen
    return target_charge / r * (
        0.1818 * np.exp(-3.2 * x) + 0.5099 * np.exp(-0.9423 * x)
        + 0.2802 * np.exp(-0.4029 * x) + 0.02817 * np.exp(-0.2016 * x))


def deflection(b, potential):
    nearest = brentq(lambda r: 1 - potential(r) / energy_cm - (b / r)**2,
                     1e-6, b + 10, xtol=1e-14)
    t = (nodes + 1) / 2
    w = 1 - t**2
    root = np.sqrt(1 - potential(nearest / w) / energy_cm
                   - (b * w / nearest)**2)
    return pi - 2 * np.sum(weights / 2 * 2 * t * b / nearest / root)


coulomb_angle = deflection(0.3, lambda r: target_charge / r)
rutherford = 2 * np.arctan(target_charge / (2 * energy_cm * 0.3))
assert abs(coulomb_angle - rutherford) < 1e-5
cell_radius = rs * valence**(1 / 3)
s = (nodes + 1) / 2
impact = cell_radius * s**2
angles = np.array([deflection(b, universal_potential) for b in impact])
transfer = (4 * PROTON_U * target_mass / (PROTON_U + target_mass)**2
            * energy * np.sin(angles / 2)**2)
nuclear = (density / valence * 2 * pi
           * np.sum(weights / 2 * transfer * impact * 2 * cell_radius * s)
           * to_ev_nm)

print(f"density parameter rs = {rs:.2f} bohr")
print(f"electron density = {density:.6f} bohr^-3")
print(f"Fermi wave number = {kF:.6f} bohr^-1")
print(f"Thomas-Fermi length = {length_tf:.5f} bohr")
print(f"Friedel count at Thomas-Fermi length = {count_tf:.5f} electrons")
print(f"friction at Thomas-Fermi length = {friction_tf:.5f} a.u.")
print(f"adjusted Yukawa length = {length:.6f} bohr")
print(f"bound-state threshold length = {critical:.5f} bohr")
print("l, phase (rad), Born phase (rad), cumulative Friedel count:")
for l in range(9):
    print(f"  {l}  {delta[l]:.7f}  {born[l]:.7f}"
          f"  {screening_count(delta[:l + 1]):.6f}")
print(f"asymptotic decay factor per l = {decay:.4f}")
print(f"largest phase difference, two methods = {phase_error:.1e} rad")
print(f"Friedel count rebuilt independently = {rebuilt_count:.5f}")
print(f"s-phase slope from wave = {slope_from_wave:.5f} bohr")
print(f"s-phase slope from phases = {slope_from_phase:.5f} bohr")
print("l cutoff, refitted length (bohr), friction (a.u.):")
for c, run in zip(cutoffs, cutoff_runs):
    print(f"  {c}  {run[0]:.6f}  {run[2]:.6f}")
print(f"  12  {length:.6f}  {friction:.6f}")
print(f"transport cross section = {sigma:.5f} bohr^2")
print(f"sphere drag / linear drag at v=0.03 a.u. = {slow_ratio:.5f}")
print(f"proton energy = {energy_ev:.0f} eV")
print(f"proton speed = {speed:.5f} a.u.")
print(f"speed / Fermi speed = {speed / kF:.4f}")
print(f"electronic stopping, linear = {stopping:.3f} eV/nm")
print(f"momentum damping rate = {friction / PROTON_MASS / TIME_PS:.3f} ps^-1")
path_nm = PROTON_MASS * speed / friction * BOHR_NM
print(f"friction-only path length = {path_nm:.2f} nm")
print(f"finite-speed drag / linear drag = {finite_ratio:.4f}")
print(f"hydrogen-cloud friction = {cloud_friction:.5f} a.u.")
print(f"cloud / Yukawa friction = {cloud_friction / friction:.4f}")
print(f"friction at rs={rs_al:.2f} (rough Al) = {friction_al:.5f} a.u.")
print(f"nuclear stopping, rough Al = {nuclear:.3f} eV/nm")
print(f"nuclear / electronic stopping = {nuclear / stopping:.4f}")
print(f"(kT/EF)^2 at {temperature:.0f} K = {thermal**2:.2e}")
print(f"largest free-electron energy transfer = {max_transfer:.2f} eV")
print("finished without a failed check")
```

Running it gives:

```
density parameter rs = 2.00 bohr
electron density = 0.029842 bohr^-3
Fermi wave number = 0.959579 bohr^-1
Thomas-Fermi length = 0.90470 bohr
Friedel count at Thomas-Fermi length = 1.25339 electrons
friction at Thomas-Fermi length = 0.23371 a.u.
adjusted Yukawa length = 0.797100 bohr
bound-state threshold length = 0.83990 bohr
l, phase (rad), Born phase (rad), cumulative Friedel count:
  0  0.9185760  0.6284116  0.584784
  1  0.1414351  0.1233533  0.854905
  2  0.0302039  0.0289579  0.951047
  3  0.0073750  0.0072753  0.983912
  4  0.0019032  0.0018946  0.994817
  5  0.0005052  0.0005044  0.998355
  6  0.0001365  0.0001363  0.999484
  7  0.0000373  0.0000373  0.999841
  8  0.0000103  0.0000103  0.999951
asymptotic decay factor per l = 0.2927
largest phase difference, two methods = 2.8e-07 rad
Friedel count rebuilt independently = 0.99950
s-phase slope from wave = -0.31922 bohr
s-phase slope from phases = -0.31922 bohr
l cutoff, refitted length (bohr), friction (a.u.):
  1  0.893656  0.240462
  2  0.822319  0.210908
  3  0.804676  0.204925
  4  0.799460  0.203225
  6  0.797331  0.202538
  8  0.797122  0.202471
  12  0.797100  0.202464
transport cross section = 7.07041 bohr^2
sphere drag / linear drag at v=0.03 a.u. = 0.99972
proton energy = 1000 eV
proton speed = 0.20007 a.u.
speed / Fermi speed = 0.2085
electronic stopping, linear = 20.830 eV/nm
momentum damping rate = 4.559 ps^-1
friction-only path length = 96.02 nm
finite-speed drag / linear drag = 0.9873
hydrogen-cloud friction = 0.23925 a.u.
cloud / Yukawa friction = 1.1817
friction at rs=2.07 (rough Al) = 0.19709 a.u.
nuclear stopping, rough Al = 3.047 eV/nm
nuclear / electronic stopping = 0.1463
(kT/EF)^2 at 300 K = 4.26e-06
largest free-electron energy transfer = 12.63 eV
finished without a failed check
```
